# Minimum Oxygen Solubility Beside an Oxide with Attractive Solute Interaction

In a model of liquid iron saturated with alumina at 1873 K, raising the aluminium content from 0.24 to 0.98 mass percent raises the dissolved oxygen from 1.52 to 4.07 mass ppm. Over the same range the oxygen activity falls from $2.76\times10^{-6}$ to $1.04\times10^{-6}$. More deoxidiser lowers the oxygen activity, yet the metal holds more oxygen. The theorem below locates the composition at which this reversal begins.

## Setting and assumptions

A liquid solvent S contains a solute M at mole fraction $x$ and oxygen at mole fraction $y$. It is in equilibrium with the oxide $\mathrm{M}_m\mathrm{O}_n$. Here $y$ counts all oxygen dissolved in the metal, but not suspended oxide particles.

**A1.** Temperature and pressure are fixed, and the oxide is pure and stoichiometric.

**A2.** The solution is dilute. Its Henrian activities are $h_M=f_Mx$ and $h_O=f_Oy$, with

$$\ln f_M=\epsilon_{MM}x+\epsilon y,\qquad \ln f_O=\epsilon x+\epsilon_{OO}y. \tag{1}$$

These linear laws hold over the whole composition range used, not just at infinite dilution.

**A3.** The interaction is attractive, $\epsilon<0$, and $n|\epsilon|>m\epsilon_{MM}$.

**A4.** The solution is stable against small changes of composition.

The same $\epsilon$ appears twice in (1) for a thermodynamic reason. For a dilute solution with $|\epsilon|\gg1$, the free energy per mole of solvent, divided by $RT$ and without terms linear in composition, is approximately

$$g=x\ln x-x+y\ln y-y+Q,$$
$$Q=\tfrac12\epsilon_{MM}x^2+\epsilon xy+\tfrac12\epsilon_{OO}y^2. \tag{2}$$

Here $x$ and $y$ are read as amounts per mole of solvent, which at high dilution are nearly the mole fractions. Ideal mixing then also contributes $-\tfrac12(x+y)^2$, which is omitted. It changes each second derivative by only $-1$, which is small beside $1/x$, $1/y$ and $|\epsilon|$, and it treats the two solutes alike. It is not small beside a self-interaction such as the $\epsilon_{MM}=5$ used below. At the level of one percent in the position of the minimum, it matters whether oxygen is counted as a mole fraction, per mole of solvent or by mass; the results below refer to the mole fraction $y$ in (1). The derivatives of $g$ are $\partial g/\partial x=\ln x+\epsilon_{MM}x+\epsilon y=\ln h_M$ and $\partial g/\partial y=\ln y+\epsilon x+\epsilon_{OO}y=\ln h_O$. The mixed second derivative does not depend on the order of differentiation, so the two cross coefficients are equal.

## Theorem

Let a saturation curve $y(x)$ satisfy A1–A4. If it has a stationary point, that point lies at

$$x_*=\frac{m}{n|\epsilon|-m\epsilon_{MM}} \tag{3}$$

and is a strict local minimum of dissolved oxygen. If $|m\epsilon_{MM}|\ll n|\epsilon|$, its position reduces to

$$x_0=-\frac{m}{n\epsilon}. \tag{4}$$

In that case dilution requires $x_0\ll1$, and hence a large $|\epsilon|$. This alone does not justify A2: at the minimum $|\epsilon|x_0=m/n$, so the logarithm of the activity coefficient is of order one. The linear law must survive to that point.

## Lemma 1: the saturation curve

On the saturation curve,

$$m\ln x+n\ln y+(n\epsilon+m\epsilon_{MM})x+(m\epsilon+n\epsilon_{OO})y=\ln K. \tag{5}$$

**Proof.** One formula unit of oxide dissolves into $m$ atoms of M and $n$ atoms of oxygen. Equilibrium requires $\mu_{\rm ox}=m\mu_M+n\mu_O$. Insert $\mu_i=\mu_i^\circ+RT\ln h_i$:

$$m\ln h_M+n\ln h_O=-\frac{m\mu_M^\circ+n\mu_O^\circ-\mu_{\rm ox}}{RT}\equiv\ln K.$$

The numerator is the standard free energy of dissolution. By (1), $\ln h_M=\ln x+\epsilon_{MM}x+\epsilon y$ and $\ln h_O=\ln y+\epsilon x+\epsilon_{OO}y$. Multiplying by $m$ and $n$, adding, and collecting the terms in $x$ and $y$ gives (5). ∎

## Lemma 2: what stability implies

Write the second derivatives of $g$ as

$$H_{11}=\frac1x+\epsilon_{MM},\quad H_{12}=\epsilon,\quad H_{22}=\frac1y+\epsilon_{OO},$$

and define

$$D=mH_{12}+nH_{22}=\frac ny+m\epsilon+n\epsilon_{OO}. \tag{6}$$

If $mH_{11}+nH_{12}=0$, then $\det H=|\epsilon|D/m$. Stability therefore requires $D>0$ at such a point.

**Proof.** Since $H_{12}=-|\epsilon|$, the condition gives $H_{11}=n|\epsilon|/m$. Hence

$$\det H=H_{11}H_{22}-H_{12}^2=\frac{n|\epsilon|}{m}H_{22}-\epsilon^2=\frac{|\epsilon|}{m}\left(nH_{22}-m|\epsilon|\right).$$

The last bracket is $D$. A stable solution has a positive definite $H$, so $\det H>0$ and $D>0$. ∎

## Proof of the theorem

Differentiate (5) along the curve, with $y'=dy/dx$:

$$\frac mx+n\epsilon+m\epsilon_{MM}+Dy'=0. \tag{7}$$

At a stationary point $y'=0$, so the term containing $D$ drops out:

$$\frac mx=-n\epsilon-m\epsilon_{MM}=n|\epsilon|-m\epsilon_{MM}.$$

Solving for $x$ gives (3). The reciprocal term $m\epsilon y$ in (5) changes the amount of oxygen but not the position of the stationary point.

Differentiate (7) once more:

$$-\frac m{x^2}+D'y'+Dy''=0.$$

At $x_*$ the middle term vanishes, leaving

$$y''(x_*)=\frac{m}{x_*^2D}. \tag{8}$$

The first three terms of (7) equal $mH_{11}+nH_{12}$, which is zero at $x_*$. Lemma 2 then gives $D>0$, so $y''>0$ and the point is a strict minimum. ∎

**Remark on the cause.** Along the curve, (7) reads $y'=-(mH_{11}+nH_{12})/D$. The change of solute activity is therefore

$$\frac{d\ln h_M}{dx}=H_{11}+H_{12}y'=\frac{H_{11}D-H_{12}(mH_{11}+nH_{12})}{D}.$$

Substituting $D=mH_{12}+nH_{22}$ cancels the two terms $mH_{11}H_{12}$ and leaves $n\det H/D$. Since $m\,d\ln h_M+n\,d\ln h_O=0$,

$$\frac{d\ln h_O}{dx}=-\frac{m\det H}{D}. \tag{9}$$

Where the solution is stable and $D>0$, oxygen activity falls as M is added, on both sides of the minimum. Dissolved oxygen is $y=h_O/f_O$. The attraction lowers $f_O$, and beyond $x_*$ this outweighs the fall of $h_O$.

## Corollary: trace oxygen

When $(m|\epsilon|+n|\epsilon_{OO}|)y\ll n$, the terms linear in $y$ can be dropped from (5). Dividing by $n$ and using $|\epsilon|-m\epsilon_{MM}/n=m/(nx_*)$ gives

$$\ln y=\frac{\ln K}{n}-\frac mn\ln x+\frac mn\frac{x}{x_*}. \tag{10}$$

The slope is $(m/n)(1/x_*-1/x)$, negative below $x_*$ and positive above it. In this limit, if $x_*$ lies within the range of the linear law, it is the global minimum over that range. Setting $x=x_*$ gives

$$y_{\min}=K^{1/n}\left(\frac e{x_*}\right)^{m/n}. \tag{11}$$

With $r=x/x_*$, subtracting the logarithm of (11) from (10) gives

$$\frac y{y_{\min}}=\exp\left[\frac mn(r-1-\ln r)\right]. \tag{12}$$

Without any interaction, the oxygen content at the same $x$ would be $K^{1/n}x^{-m/n}$. For $\epsilon_{MM}=0$ the minimum therefore lies a factor $e^{m/n}$ above the non-interacting value at $x_0$. Attraction raises the solubility; the minimum is not a composition at which attraction suppresses oxygen.

If instead $n\epsilon+m\epsilon_{MM}\ge0$, the trace-oxygen slope is

$$\frac{d\ln y}{dx}=-\frac m{nx}-\frac{n\epsilon+m\epsilon_{MM}}n<0,$$

and there is no minimum.

The position $x_*$ does not contain $K$. If the oxide has a fixed activity $a$ below one, as when it is dissolved in a slag, $K$ is replaced by $aK$. At trace oxygen $y$ is then multiplied by $a^{1/n}$ while $x_*$ stays put.

## Proposition: how much oxygen the minimum can tolerate

Let $\epsilon_{MM}=\epsilon_{OO}=0$, but keep the terms in $y$. A stable minimum at $x_0$ exists for $K<K_{\max}$, where

$$K_{\max}=e^{-(m+n)}x_0^m y_c^n,\qquad y_c=\frac n{m|\epsilon|}. \tag{13}$$

**Proof.** The left side of (5) separates into $A(x)+B(y)$, with

$$A=m\ln x-n|\epsilon|x,\qquad B=n\ln y-m|\epsilon|y.$$

At $x_0$ we have $A=m\ln x_0-m$. The derivative $B'=n/y-m|\epsilon|$ changes from positive to negative at $y_c$, so $B$ has the maximum $n\ln y_c-n$. The equation $A(x_0)+B(y)=\ln K$ has two roots when $\ln K$ lies below the sum of these two values, which is (13).

Here $D=B'$. The lower root has $y<y_c$ and $D>0$. Also $H_{11}=n|\epsilon|/m>0$ and, by Lemma 2, $\det H>0$, so it is stable and (8) makes it a minimum. The upper root has $D<0$: it is a maximum of $y$ and belongs to an unstable solution. ∎

At $K=K_{\max}$ the roots merge and $\det H=0$, the limit of local stability.

## Example: aluminium in liquid iron

The inputs are rough values typical of aluminium-deoxidised liquid iron at 1873 K: $\epsilon=-130$, $\epsilon_{MM}=5$, $\epsilon_{OO}=-10$, and a standard dissolution free energy of 7.9 eV per $\mathrm{Al_2O_3}$. Thus $m=2$ and $n=3$. With $k_BT=0.1614$ eV,

$$\ln K=-\frac{7.9}{0.1614}=-48.95,\qquad K=5.5\times10^{-22}.$$

The simple formula (4) gives

$$x_0=\frac2{3\times130}=0.00513.$$

With atomic masses 26.98 for aluminium and 55.85 for iron, this is

$$100\,\frac{0.00513\times26.98}{0.00513\times26.98+0.99487\times55.85}=0.248$$

mass percent. For $\epsilon_{MM}=0$, equation (11) gives

$$y_{\min}=e^{-48.95/3}\left(\frac{2.718}{0.00513}\right)^{2/3}=5.4\times10^{-6},$$

or 1.5 mass ppm of oxygen. Including $\epsilon_{MM}$ moves the minimum to $2/(390-10)=0.00526$, an increase of 2.6 percent relative to $x_0$.

The oxygen is indeed a trace: $(2\times130+3\times10)\times5.4\times10^{-6}=0.0016$, far below $n=3$. Likewise (13), which sets $\epsilon_{MM}=\epsilon_{OO}=0$, gives $K_{\max}=2.7\times10^{-13}$; the same argument with $\epsilon_{MM}=5$ and $\epsilon_{OO}=-10$ gives $2.1\times10^{-13}$. Both lie more than eight powers of ten above $K$.

### Finite concentration

A ternary regular solution provides a definite extension beyond leading dilution. Its molar excess free energy over $RT$ is

$$g^E=a_{SM}x_Sx+a_{SO}x_Sy+a_{MO}xy,\qquad x_S=1-x-y.$$

Expansion gives $a_{SM}x+a_{SO}y+Q$, with $\epsilon_{MM}=-2a_{SM}$, $\epsilon_{OO}=-2a_{SO}$ and $\epsilon=a_{MO}-a_{SM}-a_{SO}$. The linear terms fix the Henrian reference states. The partial molar contribution of $Q$ for M is

$$Q+(1-x)Q_x-yQ_y=Q_x+Q-(xQ_x+yQ_y)=Q_x-Q,$$

because a quadratic form obeys $xQ_x+yQ_y=2Q$. Similarly, oxygen receives $Q_y-Q$. Equation (5) gains $-(m+n)Q$ on its left side, and the stationary condition becomes

$$\frac mx+n\epsilon+m\epsilon_{MM}-(m+n)(\epsilon_{MM}x+\epsilon y)=0. \tag{14}$$

At the example's minimum the added term is about $-0.13$, against 380 for $m/x$. It shifts $x_*$ by only $-0.03$ percent.

The following saturation values come from this regular solution. Chemical potentials were obtained by numerical differentiation of the free energy, and the equilibrium equation was solved by root finding.

| $x$ | Al, mass % | O, mass ppm | $10^6h_O$ |
|---:|---:|---:|---:|
| 0.001 | 0.048 | 2.67 | 8.19 |
| 0.002 | 0.097 | 1.91 | 5.14 |
| 0.005 | 0.242 | 1.52 | 2.76 |
| 0.010 | 0.486 | 1.81 | 1.71 |
| 0.020 | 0.976 | 4.07 | 1.04 |

Numerical minimisation of the mole fraction $y$ puts the minimum at 0.255 mass percent aluminium and 1.52 mass ppm oxygen. Because the mean atomic mass of the melt falls as aluminium is added, the oxygen content in mass ppm has its own minimum slightly lower, at 0.254 mass percent. Between the rows at $x=0.005$ and $0.020$, activity falls to 0.38 of its value, while $1/f_O$ rises by about $e^{130\times0.015}=7.0$. Their product is 2.7, which accounts for the opening rise from 1.52 to 4.07 ppm.

The minimum is broad. Halving $x$ from its minimum value raises oxygen by 14 percent, and doubling it raises oxygen by 23 percent, as (12) predicts. A composition read from scattered solubility data near the minimum would therefore be much less certain than the oxygen content there.

## When the linear law fails

### A quadratic correction

Let $\ln f_O=\epsilon x+\rho x^2$, with trace oxygen and $\epsilon_{MM}=0$. The corresponding free-energy term $\rho x^2y$ also adds $2\rho xy$ to $\ln f_M$, which is negligible for trace $y$. Then

$$\frac{d\ln y}{dx}=-\frac m{nx}+|\epsilon|-2\rho x.$$

Put $s=x/x_0$ and $q=2\rho x_0/|\epsilon|$. Since $m/n=|\epsilon|x_0$, multiplying the slope by $x/(|\epsilon|x_0)$ gives $s-1-qs^2$. For $0<q<1/4$ its smaller root is the minimum:

$$\frac{x_{\min}}{x_0}=\frac{1-\sqrt{1-4q}}{2q}=\frac2{1+\sqrt{1-4q}}. \tag{15}$$

The second form follows on multiplying numerator and denominator by $1+\sqrt{1-4q}$. The slope changes from negative to positive at this root. The larger root is a maximum. For $q>1/4$ the quadratic law has no minimum. Thus (4) needs $|q|\ll1$ as well as $x_0\ll1$. For the example, $\rho=1270$ gives $q=0.10$ and moves the minimum up by 13 percent.

### Association: the same initial slope, another minimum

Suppose the attraction comes from 1:1 associates MO. Let $u$ and $w$ be the fractions of free M and free oxygen, and let the associate fraction be $kuw$. Then $x=u+kuw$ and $y=w(1+ku)$. With free species ideal, $h_M=u$ and $h_O=w$. For trace oxygen $u\approx x$, so

$$f_O=\frac wy=\frac1{1+kx},\qquad \ln f_O=-kx+\tfrac12k^2x^2-\cdots.$$

The initial interaction coefficient is $\epsilon=-k$. Saturation requires $x^mw^n=K$, hence

$$y=K^{1/n}x^{-m/n}(1+kx),\qquad \frac{d\ln y}{d\ln x}=-\frac mn+\frac{kx}{1+kx}.$$

Setting the slope to zero gives $nkx=m(1+kx)$, or

$$x_{\rm assoc}=\frac{m}{(n-m)k}\qquad(n>m). \tag{16}$$

For $n\le m$ there is no minimum, because $kx/(1+kx)<1\le m/n$. For alumina, $k=130$ gives $x_{\rm assoc}=2/130=0.0154$, three times $x_0$. This corresponds to 0.75 mass percent aluminium and 1.15 mass ppm oxygen.

The two models agree at infinite dilution and disagree by a factor of three at the minimum. Here $\rho=k^2/2$, so $q=kx_0=m/n=2/3$, well outside the range where (4) is reliable. A measured initial slope by itself cannot establish the position of the minimum.

## The model beside real steelmaking

Aluminium-killed steels commonly contain a few hundredths of a mass percent of aluminium. This is on the low-aluminium side of the modelled minimum, where adding aluminium lowers dissolved oxygen. Real steel also contains other solutes and suspended oxide particles, so its total oxygen is not the $y$ calculated here. The position of the minimum is sensitive to the linear law: replacing it by the associate law moves the minimum from 0.25 to 0.75 mass percent. Within the linear law and with $\epsilon_{MM}=0$, changing $|\epsilon|$ by $-20$ or $+20$ percent moves the minimum to 0.31 or 0.21 mass percent. These changes illustrate sensitivity and are not error bounds. Tabulated coefficients differ by much more. The value $\epsilon=-130$ corresponds to a mass-percent coefficient $e_{\rm O}^{\rm Al}=-1.17$, while the also widely used $-3.9$ corresponds to $\epsilon\approx-430$ and puts the linear-law minimum near 0.075 mass percent, much closer to the aluminium content of killed steels.

In this example, temperature mainly changes the oxygen level. Take a rough constant dissolution enthalpy of 12.7 eV per formula unit, use $d\ln K/d(1/T)=-\Delta H/k_B$, and let the interaction coefficients vary as $1/T$. The regular-solution minimum is then 0.75 mass ppm oxygen at 1823 K and 2.95 mass ppm at 1923 K, while its aluminium content moves only from 0.248 to 0.262 mass percent.

The stable oxide must also be the assumed one. At high oxygen activity, hercynite, $\mathrm{FeAl_2O_4}$, replaces alumina. With a rough threshold equivalent to 0.05 mass percent oxygen, the activity at the modelled minimum is 0.0015 of the threshold. Alumina is therefore the appropriate oxide of the two there. In another alloy, the stable oxide may change before $x_*$ is reached. The theorem then applies to the new saturation curve, with its own $m$, $n$ and $K$, only if the new oxide is again a pure compound of M and oxygen. An oxide that also contains the solvent, as hercynite does, needs its own equilibrium condition.
